# Infrared carbonyl and nitrosyl stretches of cobalt tricarbonyl nitrosyl

## Problem

Cobalt tricarbonyl nitrosyl, Co(CO)$_3$(NO), is a volatile precursor for cobalt films, and its vapour can be followed by infrared absorption. Take an isolated molecule whose equilibrium structure has $C_{3v}$ symmetry. The threefold axis $z$ points from Co to N, the Co–N–O unit is linear, and the three equivalent linear Co–C–O units make an angle $\theta$ with $z$.

Let $q_1,q_2,q_3$ be the extensions of the C–O bonds and $q_N$ that of the N–O bond. The harmonic potential for these four bonds is

$$V=\frac k2\sum_i q_i^2+k_i\sum_{i<j}q_iq_j+\frac{k_N}{2}q_N^2+k_x q_N\sum_i q_i .$$

In $k_i$ the subscript means "interaction"; it is a single constant. Atomic units are used in the algebra, so $\hbar=1$. A fundamental is a transition from the vibrational ground state to a state with one quantum in one mode.

1. How many ligand-stretch fundamentals are infrared-allowed, and along which directions?
2. Find their energies. How far are the names "carbonyl" and "nitrosyl" justified?
3. Find their relative strengths if each bond contributes a dipole change along its own axis.
4. Evaluate the results for the parameters below, and size the effects left out.

Use $k=107$, $k_N=90$, $k_i=k_x=2$ eV/Å$^2$ and $\theta=110^\circ$. The reduced masses are $\mu_C=6.8562$ u for CO and $\mu_N=7.4664$ u for NO. The dipole derivatives of the two kinds of bond are taken as equal. These are round model parameters.

## Hints

**Hint 1.** A bond stretch contributes 1 to the character of an operation if the bond stays in place, and 0 if it is carried onto another bond.

**Hint 2.** The dipole must rotate with the molecule. Ask what this demands of its derivative along a mode of each symmetry species.

**Hint 3.** No atom belongs to two of the four ligand bonds. Write Newton's equations for one bond before choosing symmetry coordinates.

**Hint 4.** Two modes of the same species can mix. Add their dipole amplitudes before squaring.

## Solution

### 1. Counting the allowed bands

The group has six operations: the identity, two threefold rotations and three mirrors containing $z$. Its characters are

| | $E$ | $2C_3$ | $3\sigma_v$ | dipole component |
|---|---|---|---|---|
| $A_1$ | 1 | 1 | 1 | $z$ |
| $A_2$ | 1 | 1 | −1 | none |
| $E$ | 2 | −1 | 0 | $x,y$ |

The identity leaves three C–O bonds in place, a rotation leaves none, and a mirror leaves one. Their characters are therefore $(3,0,1)$. The N–O bond lies on the axis and always stays in place, giving $(1,1,1)$.

The number of times a species occurs is the average over the group of the product of characters. For the carbonyls,

$$n_{A_1}=\tfrac16(3+0+3)=1,\qquad n_{A_2}=\tfrac16(3+0-3)=0,$$
$$n_E=\tfrac16(2\cdot3+0+0)=1.$$

For the nitrosyl,

$$n_{A_1}=\tfrac16(1+2+3)=1,\quad n_{A_2}=\tfrac16(1+2-3)=0,\quad n_E=\tfrac16(2-2+0)=0.$$

Thus the carbonyl stretches span $A_1+E$ and the nitrosyl stretch is $A_1$.

Next comes the selection rule. For small displacements the dipole $\mathbf P$ is linear in a normal coordinate $Q$. The transition amplitude is then

$$\langle1|\mathbf P|0\rangle=\frac{\partial\mathbf P}{\partial Q}\langle1|Q|0\rangle
=\frac{1}{\sqrt{2\omega}}\frac{\partial\mathbf P}{\partial Q}.$$

Applying an operation $R$ to the distorted molecule must rotate or reflect its dipole by the same $R$. This has three consequences.

- An $A_1$ coordinate is unchanged by every $R$, so its derivative must be unchanged too. Only a vector along $z$ meets this condition.
- An $A_2$ coordinate is unchanged by rotations, so its derivative must lie along $z$. A mirror changes the sign of the coordinate but leaves $z$ alone, so the derivative must vanish.
- For an $E$ pair, the $z$ component of the dipole must be the same after each threefold rotation. The three rotated copies of any $E$ displacement add to zero, so this component vanishes. The derivative lies in the $xy$ plane.

There are therefore three allowed fundamentals in the ligand-stretch region: a carbonyl $A_1$ band along $z$, a carbonyl $E$ band in the $xy$ plane, and a nitrosyl $A_1$ band along $z$. The $E$ band contains two modes of equal energy, so four stretching modes give three bands.

This is not the count for the whole spectrum. The 27 Cartesian displacements have characters $(27,0,5)$: the rotation character vanishes because each atom on the axis contributes $1+2\cos120^\circ=0$, and five atoms lie in any one mirror. Reduction gives $7A_1+2A_2+9E$. Removing translations ($A_1+E$) and rotations ($A_2+E$) leaves $6A_1+A_2+7E$. Thirteen fundamentals are allowed by symmetry, and ten of them are skeletal stretches and bends.

The linear nitrosyl matters. If it is held bent within one of the mirrors, only the identity and that mirror survive. The $E$ pair may then split, and up to three carbonyl bands are allowed.

### 2. Energies and mixing

Let $\mathbf e$ point outward along a C–O bond, so that $q=\mathbf e\cdot(\mathbf u_O-\mathbf u_C)$, where $\mathbf u$ denotes an atomic displacement. With $f=\partial V/\partial q$, the bond pulls C outward with force $f$ and O inward with force $f$. Therefore

$$\ddot q=-f\left(\frac1{m_O}+\frac1{m_C}\right)=-\frac{1}{\mu_C}\frac{\partial V}{\partial q}.$$

The other ligand bonds share no atom with this one, so there is no kinetic coupling between bonds. Their extensions enter only through the interaction constants contained in $f$. This holds while forces from metal–ligand stretches and bends are omitted.

Choose the orthonormal combinations

$$S=\frac{q_1+q_2+q_3}{\sqrt3},\quad
E_a=\frac{2q_1-q_2-q_3}{\sqrt6},\quad
E_b=\frac{q_2-q_3}{\sqrt2}.$$

Orthonormality gives $\sum q_i^2=S^2+E_a^2+E_b^2$, and $\sum q_i=\sqrt3\,S$. The pair sum is

$$\sum_{i<j}q_iq_j=\tfrac12\Big[\big(\textstyle\sum q_i\big)^2-\sum q_i^2\Big]
=S^2-\tfrac12(E_a^2+E_b^2).$$

Substitution in the potential gives

$$V=\tfrac12(k+2k_i)S^2+\tfrac12(k-k_i)(E_a^2+E_b^2)+\tfrac12k_Nq_N^2+\sqrt3\,k_xSq_N .$$

The $E$ energy follows at once:

$$\omega_E^2=\frac{k-k_i}{\mu_C}.$$

It contains no nitrosyl constant, because an $A_1$ coordinate cannot couple to an $E$ coordinate in a symmetric potential.

For the $A_1$ pair, set $X=\sqrt{\mu_C}\,S$ and $Y=\sqrt{\mu_N}\,q_N$. The potential is $\frac12aX^2+\frac12dY^2+bXY$, with

$$a=\frac{k+2k_i}{\mu_C},\qquad d=\frac{k_N}{\mu_N},\qquad
b=\frac{\sqrt3\,k_x}{\sqrt{\mu_C\mu_N}}.$$

The squared frequencies satisfy $(a-\omega^2)(d-\omega^2)=b^2$. Solving this quadratic gives

$$\omega_\pm^2=\frac{a+d}{2}\pm\sqrt{\left(\frac{a-d}{2}\right)^2+b^2}.$$

To find the modes, write

$$X=\cos\phi\,Q_+-\sin\phi\,Q_-,\qquad Y=\sin\phi\,Q_++\cos\phi\,Q_- .$$

The coefficient of $Q_+Q_-$ in the potential is $-(a-d)\sin\phi\cos\phi+b(\cos^2\phi-\sin^2\phi)$. Setting it to zero gives

$$\tan2\phi=\frac{2b}{a-d}.$$

For $a>d$ we take $|\phi|<45^\circ$, so $Q_+$ is mainly carbonyl. Its nitrosyl share is $\sin^2\phi$. The two names describe dominant character and would lose their meaning if $|b|$ became large compared with $a-d$.

### 3. Strengths

Let $p$ and $p_N$ be the dipole derivatives along the outward C–O and N–O bonds:

$$\mathbf P=p\sum_iq_i\mathbf e_i+p_Nq_N\hat{\mathbf z}.$$

The carbonyl directions are $\mathbf e_i=(\sin\theta\cos\alpha_i,\sin\theta\sin\alpha_i,\cos\theta)$ with $\alpha_i=0^\circ,120^\circ,240^\circ$. The three components are

$$P_x=p\sin\theta\left(q_1-\frac{q_2+q_3}{2}\right)=\sqrt{\tfrac32}\,p\sin\theta\,E_a,$$
$$P_y=p\sin\theta\,\frac{\sqrt3}{2}(q_2-q_3)=\sqrt{\tfrac32}\,p\sin\theta\,E_b,$$
$$P_z=\sqrt3\,p\cos\theta\,S+p_Nq_N .$$

The integrated absorption of a randomly oriented gas is proportional to $\omega|\langle1|\mathbf P|0\rangle|^2$. The factor $1/(2\omega)$ in the squared amplitude cancels the frequency, leaving $I=|\partial\mathbf P/\partial Q|^2$ up to a common constant. Mass-weighting and adding the two $E$ modes gives

$$I_E=2\cdot\frac32\,\frac{p^2\sin^2\theta}{\mu_C}=\frac{3p^2\sin^2\theta}{\mu_C}.$$

For the $A_1$ bands, insert $S=X/\sqrt{\mu_C}$ and $q_N=Y/\sqrt{\mu_N}$ into $P_z$:

$$I_+=\left(\frac{\sqrt3\,p\cos\theta}{\sqrt{\mu_C}}\cos\phi+\frac{p_N}{\sqrt{\mu_N}}\sin\phi\right)^2,$$
$$I_-=\left(-\frac{\sqrt3\,p\cos\theta}{\sqrt{\mu_C}}\sin\phi+\frac{p_N}{\sqrt{\mu_N}}\cos\phi\right)^2.$$

Without mixing, $I_+/I_E=\cot^2\theta$. The carbonyl $A_1$ band is then weak near tetrahedral angles, because the in-phase bond dipoles cancel except for their small components along $z$. In the planar limit $\theta=90^\circ$ they cancel completely. The band is still symmetry-allowed there, and in this model it can borrow strength from the nitrosyl.

With $\theta>90^\circ$ and $p,p_N,k_x>0$, the two terms in $I_+$ have opposite signs. A small amount of mixing therefore weakens the upper band.

### 4. The numbers

With force constants in eV/Å$^2$ and masses in u, the energy is $0.064654\sqrt{\omega^2}$ eV. For the $E$ band,

$$\hbar\omega_E=0.064654\sqrt{105/6.8562}=0.2530\ \text{eV}.$$

The $A_1$ block is

$$a=\frac{111}{6.8562}=16.190,\quad d=\frac{90}{7.4664}=12.054,\quad
b=\frac{2\sqrt3}{\sqrt{6.8562\times7.4664}}=0.484,$$

all in eV/(Å$^2$ u). Half the difference $a-d$ is 2.068, and the mean is 14.122. Hence

$$\omega_\pm^2=14.122\pm\sqrt{2.068^2+0.484^2}=14.122\pm2.124 .$$

The three band energies are

- nitrosyl $A_1$: 0.2240 eV (1806 cm$^{-1}$);
- carbonyl $E$: 0.2530 eV (2041 cm$^{-1}$);
- carbonyl $A_1$: 0.2606 eV (2102 cm$^{-1}$).

The digits show the model's arithmetic and not its accuracy. The $A_1$ carbonyl lies above $E$ by 0.0076 eV. Most of this comes from $a-\omega_E^2=3k_i/\mu_C$, and repulsion from the nitrosyl adds a little. At $k_i=0$ that repulsion alone would still leave $A_1$ slightly above $E$, but a sufficiently negative $k_i$ would reverse the order. The order is therefore not fixed by symmetry.

The mixing angle follows from $\tan2\phi=0.968/4.136$, so $\phi=6.6^\circ$. The nitrosyl share of the upper band is 1.3%, and the names are well justified here.

The strengths are more sensitive. The unmixed carbonyl amplitude is $\sqrt3\cos110^\circ/\sqrt{6.8562}=-0.226$, and the nitrosyl amplitude is $1/\sqrt{7.4664}=0.366$. For the upper band,

$$-0.226\cos\phi+0.366\sin\phi=-0.225+0.042=-0.183 .$$

Squaring and dividing by $I_E=3\sin^2110^\circ/6.8562=0.386$ gives $I_+/I_E=0.086$. The lower band has $I_-/I_E=0.39$. Without mixing, the carbonyl ratio would be $\cot^2110^\circ=0.132$. A 1.3% share thus removes about 35% of the band's strength, because the interference is linear in the amplitude $\sin\phi=0.115$. Reversing the sign of $k_x$, with everything else fixed, raises the ratio to 0.184.

This affects structural readings. If one ignored mixing and set $\cot^2\theta=0.086$, one would infer $\theta\approx106^\circ$ instead of the model's $110^\circ$.

**Metal–ligand forces.** A larger harmonic model includes all 27 Cartesian coordinates. It adds Co–C and Co–N stretch constants of 13 and 22 eV/Å$^2$, together with bend constants of 3 (Co–C–O), 4 (Co–N–O) and 1 (ligand–Co–ligand) eV/rad$^2$, while keeping the four-bond constants fixed. The nitrosyl, $E$ and carbonyl $A_1$ bands rise by 0.0084, 0.0053 and 0.0051 eV. Their number and order are unchanged.

The $E$ shift can be estimated by hand. In a C–O stretch, momentum balance gives C the displacement $|u_C|=q\,m_O/(m_C+m_O)$. With $q=Q/\sqrt{\mu_C}$ and Co held still, the energy $\frac12k_{\rm CoC}u_C^2$ raises $\omega_E^2$ by

$$\Delta=\frac{k_{\rm CoC}\,m_O}{m_C(m_C+m_O)} .$$

This gives a shift of 0.0051 eV, close to the full result. In practice, constants fitted with the four-bond model absorb such shifts, so they are effective constants and not pure bond properties.

**Anharmonicity.** A Morse bond of depth $D$ has levels $\omega(n+\frac12)-\omega^2(n+\frac12)^2/(4D)$. Its fundamental lies $\omega^2/(2D)$ below $\omega$. Assumed depths of 11 eV for CO and 6.5 eV for NO give isolated-bond shifts of −0.0030 and −0.0039 eV.

**Rotation at 300 K.** The three rotational constants agree within about 2%, so treat the molecule as a spherical top with mean constant $B=4.41\times10^{-6}$ eV and no Coriolis coupling. For large $J$, the line strengths vary as $J^2e^{-BJ^2/k_BT}$ and peak at $J^*=\sqrt{k_BT/B}\approx77$. The P and R branches lie near $-2BJ$ and $+2BJ$ from the band centre. Their maxima are therefore separated by

$$4BJ^*=4\sqrt{Bk_BT}\approx0.0014\ \text{eV}.$$

This is well below the carbonyl splitting of 0.0076 eV. The width grows as $\sqrt T$, so at 600 K it would be about 0.0019 eV and the bands would remain separate in this estimate.

**Thermal population and resonances.** The Boltzmann factor of the nitrosyl stretch at 300 K is $1.7\times10^{-4}$, so hot bands starting from the ligand stretches are negligible. The lowest bend of the larger model is a degenerate pair at 0.0080 eV, with a factor of 0.73 for each member. Each is in its ground state only 27% of the time, and both are together only 7% of the time. Three more bending modes lie just above, an $A_1$ at 0.0086 eV and an $E$ pair at 0.0087 eV. With all 21 modes counted, only about 0.04% of the molecules are in the vibrational ground state, so in this model almost all the absorption at 300 K starts from excited skeletal levels. Transitions starting from excited bends can broaden and displace the bands; that effect is not calculated here.

The highest mode below the ligand stretches is at 0.069 eV. Two quanta in these lower modes reach at most 0.138 eV, far below the nitrosyl band, so such states are not resonant with the ligand stretches in this force field. States with one ligand-stretch quantum and one bend quantum are a separate matter. Carbonyl $E$ plus the lowest bend lies at $0.2583+0.0080=0.2663$ eV, close to the larger model's carbonyl $A_1$ level at 0.2657 eV. Carbonyl $E$ plus the second $E$ bend lies 0.0014 eV above the same level. These coincidences rest on the assumed ligand–Co–ligand bend constant: halving or doubling it moves the first offset from $+0.0007$ to $-0.0016$ or $+0.0035$ eV. Whether the levels mix noticeably depends on anharmonic coupling, which is not calculated here.

**The real vapour.** Measured spectra have two carbonyl bands at very roughly 2000–2100 cm$^{-1}$ and a nitrosyl band near 1800 cm$^{-1}$. The force constants were chosen in this regime, so agreement in position is not independent evidence for the model. The symmetry result is the count and the polarization. The equal dipole derivatives are an assumption, and the strengths should be read as illustrations. Real vapour breaks the harmonic and four-bond assumptions, each of which moves individual energies by about 0.003–0.008 eV for the parameters used. The two corrections have opposite signs and partly cancel, leaving net shifts of about +0.002 to +0.005 eV in this model. Adsorption or condensation can also remove the threefold axis and split the $E$ band; the size of that splitting depends on the surroundings.

## Variation 1: an allowed band that vanishes

*Hold all parameters except $k_x$ fixed. At what value does the upper $A_1$ band become dark?*

Setting the amplitude in $I_+$ to zero gives

$$\tan\phi_0=-\frac{\sqrt3\,p\cos\theta}{p_N}\sqrt{\frac{\mu_N}{\mu_C}}=0.618,
\qquad\phi_0=31.7^\circ .$$

The mixing condition then requires $b=\frac12(a-d)\tan2\phi_0$, and the definition of $b$ gives

$$k_x=\frac{a-d}{2}\tan2\phi_0\sqrt{\frac{\mu_C\mu_N}{3}}=17.1\ \text{eV/Å}^2 .$$

This is more than eight times the example's value, so the example is far from the dark point. The case shows what symmetry does not promise: an allowed transition may have zero strength by accidental cancellation. A different ratio $p_N/p$ moves the point.

## Variation 2: one carbon-13 atom

*Replace the carbon in bond 1 by $^{13}$C. How many carbonyl bands are allowed?*

The force constants stay the same, but the masses retain only the mirror through bond 1. The coordinates $q_1$ and $(q_2+q_3)/\sqrt2$ are even under it, and $E_b=(q_2-q_3)/\sqrt2$ is odd. An even coordinate can have a dipole derivative in the mirror plane, and an odd one can have a derivative perpendicular to it. All three carbonyl modes are allowed.

The odd mode does not involve bond 1 and cannot mix with the even modes. Its energy is still $\sqrt{(k-k_i)/\mu_C}$, the parent $E$ value. Diagonalizing the four-bond problem gives carbonyl energies of 0.2486, 0.2530 and 0.2594 eV. Their strengths are 0.45, 0.50 and 0.11 relative to the parent $E$ band.

For a rough $^{13}$C abundance of 1.1%, the fraction of molecules with one such atom is $3(0.011)(0.989)^2=3.2\%$. The lowest carbonyl satellite lies 0.0045 eV below the parent $E$ band in the four-bond model, and 0.0049 eV below it in the larger model with metal–ligand forces. The all-$^{12}$C fraction is $0.989^3=0.967$, so the satellite's strength relative to the $E$ band of the all-$^{12}$C molecules is $0.032\times0.45/0.967\approx1.5\%$. The highest satellite is 0.0012 eV below the parent $A_1$ band, which is beyond the P-branch maximum, 0.0007 eV below the centre, but still in the wing, where the parent P branch has about 40% of its peak height at 300 K. A sensitive spectrum of natural vapour can therefore show a weak extra carbonyl feature without contradicting the $C_{3v}$ count for the main species. The numerical output lists the values used here.

## Computed results

```
Input k_CO k_NO k_CO-CO k_CO-NO: 107.0 90.0 2.0 2.0 eV/A^2
Input k_Co-C k_Co-N: 13.0 22.0 eV/A^2
Input bends CoCO CoNO L-Co-L: 3.0 4.0 1.0 eV/rad^2
Input lengths CoC CO CoN NO: 1.83 1.14 1.67 1.16 A
Input N-Co-C angle: 110.0 degree
Input dipole derivatives CO NO: 1.0 1.0 relative
Masses C N O Co C13: 12.00000 14.00307 15.99491 58.93319 13.00335 u
Reduced masses CO NO: 6.8562 7.4664 u
Energy for 1 eV/A^2 and 1 u: 0.064654 eV
CO characters E C3 mirror: 3 0 1 
CO counts A1 A2 E: 1 0 1 
NO counts A1 A2 E: 1 0 0 
All vibrations A1 A2 E: 6 1 7 
Operations left if NO bends: 2 
A1 block a d b: 16.1897 12.0540 0.4842 eV/(A^2 u)
Mixing angle: 6.59 degree
NO share of upper A1: 1.32 %
Band energies NO, CO E, CO A1: 0.22395 0.25302 0.26059 eV
Same bands: 1806 2041 2102 cm^-1
CO A1 minus E: 0.00758 eV
Strengths NO, CO E, CO A1: 0.3927 1.0000 0.0864 relative to E
CO A1/E without NO mixing: 0.1325 
CO A1/E with k_CO-NO reversed: 0.1841 
k_CO-NO for dark upper A1: 17.09 eV/A^2
Full-model bands NO, E, A1: 0.23234 0.25833 0.26569 eV
Full-model shifts NO, E, A1: 0.00839 0.00531 0.00509 eV
First-order E shift from Co-C: 0.00506 eV
Full-model strengths NO E A1: 0.3926 1.0000 0.0845 relative to E
Highest other mode and its double: 0.06895 0.13789 eV
Input Morse depths CO NO: 11.0 6.5 eV
Morse shifts CO NO: -0.00297 -0.00388 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Boltzmann factor NO stretch: 1.73e-04
Lowest full-model mode: 0.00802 eV
Its Boltzmann factor: 0.733 
Rotational constants x y z: 4.439 4.439 4.352 micro-eV
P-R branch separation: 0.00135 eV
Input C13 abundance: 1.1 %
Molecules with one C13: 3.23 %
One-C13 bands NO and three CO: 0.22392 0.24855 0.25302 0.25939 eV
One-C13 strengths in that order: 0.3947 0.4548 0.5000 0.1129 relative to parent E
```
